# Comments on the g tensor of a $b_1,b_2$ pair in the vacancy model

**The result under comment.** A late transition metal replaces a silicon atom, and the site is distorted to $C_{2v}$. One unpaired electron occupies a level of a $b_1,b_2$ orbital pair with splitting $\Delta>0$. Let $N^2$ be the metal d weight of each orbital, $\zeta_d>0$ the d-shell spin-orbit parameter and $\lambda=N^2\zeta_d$. Then

$$\tan\theta=\frac{\lambda}{\Delta},\qquad g_\perp=g_e\cos\theta,\qquad g_\parallel=g_e+2pN^2\sin\theta .$$

Here $\parallel$ means along the $C_2$ axis, and $p=-1$ or $p=+1$ when the unpaired electron is in the lower or the upper level of the pair.

**Conventions.** $\mathbf L$ and $\mathbf S$ are in units of $\hbar$, and $\mathbf L$ is taken about the metal nucleus. The Zeeman energy is $\mu_B\mathbf B\cdot(\mathbf L+g_e\mathbf S)$ with $\mu_B,g_e>0$. The angle $\theta$ lies between 0 and $\pi/2$.

**Premises.**

1. Levels are filled as one-electron levels.
2. Spin-orbit coupling acts on the metal d shell alone.
3. Coupling of the pair to all other orbitals is dropped.
4. Both orbitals have the same d weight.
5. The orbital moment comes from the d part alone. This premise is relaxed in the comment on the vacancy part.
6. The field is treated to first order.

## Comment 1: on "one carrier in the pair"

Take Pt⁻ in Si. The ten valence electrons of Pt fill $5d^{10}$. The four neighbours contribute one dangling-bond electron each, and the charge adds a fifth. In the vacancy model these five electrons fill $a_1^2t_2^3$.

The distortion splits $t_2$ into $a_1+b_1+b_2$. With spins paired as far as possible, two fillings put an odd number of electrons in the pair:

- $a_1$ lies below the pair and is full. One electron remains for the pair, in its lower level: $p=-1$.
- $a_1$ lies above the pair and is empty. The pair holds three electrons, that is, one hole, and the unpaired electron is in the upper level: $p=+1$.

So the sign in $g_\parallel$ records the filling.

## Comment 2: on the orbitals

Let $x,y,z$ be the cubic axes, with $z$ along $C_2$. In tetrahedral symmetry the d functions $yz,zx$ transform as $x,y$. With vacancy functions $v_x,v_y$ orthogonal to the d shell, and $M^2=1-N^2$, two of the $t_2$ orbitals are

$$T_x=N\,d_{yz}+M\,v_x,\qquad T_y=N\,d_{zx}+M\,v_y .$$

Introduce $X=(x+y)/\sqrt2$ and $Y=(y-x)/\sqrt2$, so that $X,Y,z$ is right-handed. The normalised sum and difference of $T_x$ and $T_y$ are

$$b_1=N\,d_{Xz}+M\,v_X,\qquad b_2=N\,d_{Yz}-M\,v_Y .$$

The minus sign follows from $(v_x-v_y)/\sqrt2=-v_Y$.

## Comment 3: on why $L_z$ alone survives

Both orbitals change sign under the $C_2$ rotation, and so do $L_X$ and $L_Y$. A matrix element of $L_X$ or $L_Y$ within the pair therefore contains three odd factors and vanishes.

For the remaining component, $L_z=-i(X\partial_Y-Y\partial_X)$ gives

$$L_z(Xz)=iYz,\qquad L_z(Yz)=-iXz .$$

In the basis $(b_1,b_2)$ the d part of $L_z$ is thus $N^2\tau_y$, where $\tau_y$ is a Pauli matrix. The spin-orbit operator $\zeta_d\,\mathbf l\cdot\mathbf s$ of the d shell becomes

$$\zeta_dN^2\tau_yS_z=\frac{\lambda}{2}\tau_y\sigma_z .$$

The factor $N^2$ arises because each orbital supplies one amplitude $N$.

## Comment 4: on the mixing angle

Let $b_1$ be the lower orbital; exchanging the two leaves the results below unchanged. The Hamiltonian is

$$H_0=-\frac{\Delta}{2}\tau_z+\frac{\lambda}{2}\tau_y\sigma_z .$$

It commutes with $\sigma_z$, so $\sigma=\pm1$ labels separate two-by-two problems. Put $E=\sqrt{\Delta^2+\lambda^2}$, $\Delta=E\cos\theta$ and $\lambda=E\sin\theta$. Then

$$h_\sigma=\frac E2\left(-\cos\theta\,\tau_z+\sigma\sin\theta\,\tau_y\right).$$

The matrix in parentheses has square 1 and trace 0, so the energies are $\pm E/2$ for either spin. These are two Kramers doublets separated by $E$. Their orbital parts are

$$\phi^{-}_\sigma=\begin{pmatrix}\cos\frac\theta2\\-i\sigma\sin\frac\theta2\end{pmatrix},\qquad
\phi^{+}_\sigma=\begin{pmatrix}-i\sigma\sin\frac\theta2\\\cos\frac\theta2\end{pmatrix},$$

where the superscript is the sign $p$ of the energy. Substitution into $h_\sigma\phi=\pm(E/2)\phi$ confirms both. The half angle stands in the amplitudes, and the full angle in the expectation value

$$\langle\phi^p_\sigma|\tau_y|\phi^p_\sigma\rangle=p\,\sigma\sin\theta .$$

## Comment 5: on $g_\parallel$

For a field along $z$ the Zeeman operator is diagonal in $\sigma$. Its first-order energy in doublet $p$ is

$$\mu_BB_z\left(\frac{g_e\sigma}{2}+N^2p\,\sigma\sin\theta\right)=\frac{\sigma}{2}\,\mu_BB_z\left(g_e+2pN^2\sin\theta\right).$$

The bracket on the right is $g_\parallel$. The factor 2 appears because the effective spin contributes $\sigma/2$, whereas the orbital moment contributes $\sigma$ times its full magnitude.

The sign has a direct reading. The spin-orbit energy is lower when $L_z$ and $S_z$ are opposed. In the lower doublet the orbital moment therefore subtracts from the spin moment, and in the upper doublet it adds.

When the pair holds three electrons, the full lower doublet contributes the sum of its two first-order Zeeman energies. They are equal and opposite, so the unpaired upper electron alone determines $g$.

## Comment 6: on $g_\perp$

For a transverse field the orbital term is absent by Comment 3. The spin operator flips $\sigma$, but the orbital part differs between the two partners. The matrix element is therefore reduced by their overlap:

$$\langle\phi^p_+|\phi^p_-\rangle=\cos^2\frac\theta2-\sin^2\frac\theta2=\cos\theta .$$

Hence $\langle\phi^p_+\uparrow|S_X|\phi^p_-\downarrow\rangle=\frac12\cos\theta$, and the element of $S_Y$ is $-\frac i2\cos\theta$. Comparison with the matrices of an effective spin one-half gives

$$g_X=g_Y=g_\perp=g_e\cos\theta$$

for both doublets. The transverse value does not depend on the filling.

## Comment 7: on the two limits

Written without the angle,

$$g_\perp=\frac{g_e\Delta}{\sqrt{\Delta^2+\lambda^2}},\qquad g_\parallel=g_e+\frac{2pN^2\lambda}{\sqrt{\Delta^2+\lambda^2}} .$$

*Small splitting.* At fixed $\lambda>0$, $\Delta\to0$ gives $g_\perp\to0$ and $g_\parallel\to g_e+2pN^2$. The orbital partners become eigenvectors of $\tau_y$ with opposite eigenvalues. They are orthogonal, and a spin flip cannot connect them.

*Weak spin-orbit coupling.* At fixed $\Delta$, the leading shifts for $\lambda\to0$ are

$$g_\perp-g_e\to-\frac{g_e\lambda^2}{2\Delta^2},\qquad g_\parallel-g_e\to\frac{2pN^2\lambda}{\Delta}.$$

The parallel shift is linear in $\lambda$, and the transverse one is quadratic.

## Comment 8: on the vacancy part of the moment

Now relax premise 5. Write $\langle v_Y|L_z|v_X\rangle=i\eta$ with real $\eta$; functions of pure p form about the metal nucleus have $\eta=1$. Cross terms vanish because $L_z$ keeps a d function within the d shell, to which $v_X$ and $v_Y$ are orthogonal. The minus sign in $b_2$ then gives

$$\langle b_2|L_z|b_1\rangle=ik,\qquad k=N^2-(1-N^2)\eta .$$

In the Zeeman term $k$ replaces $N^2$, so $g_\parallel=g_e+2pk\sin\theta$. The spin-orbit term keeps $\lambda=N^2\zeta_d$ by premise 2, and $g_\perp$ is unchanged. A positive $\eta$ opposes the d moment. The result under comment is the case $\eta=0$.

## Comment 9: on reading Pt⁻ in Si backwards

Take the magnitudes $g=$ 1.39, 1.43 and 2.08 as given, assign the last to the $C_2$ axis, and use $g_e=$ 2.0023. The model has a single transverse value, so insert the mean of the first two, $g_\perp=$ 1.41.

**Angle.** From $\cos\theta=g_\perp/g_e$,

$$\tan\theta=\frac{\sqrt{g_e^2-g_\perp^2}}{g_\perp}.$$

This gives $\theta=$ 45.2° and $\lambda/\Delta=$ 1.01. Inserting the two transverse readings separately gives 1.04 and 0.980. This ratio requires neither $p$ nor $\eta$.

**Sign.** The parallel reading exceeds $g_e$. With $\eta=0$ this selects $p=+1$, the pair with one hole. The alternative $p=-1$ with a negative $g_\parallel$ of the same magnitude would need $N^2=(g_e+|g_\parallel|)/(2\sin\theta)=$ 2.87, which is impossible for a weight.

**Weight.** For $p=+1$ and $\eta=0$,

$$N^2=\frac{g_\parallel-g_e}{2\sin\theta},$$

which is 0.055. A change of 0.005 in $g_\parallel$ changes this weight by 0.0035.

**Energies.** With an assumed $\zeta_d=$ 0.5 eV, the model gives $\lambda=N^2\zeta_d=$ 27 meV and $\Delta=\lambda/\tan\theta=$ 27 meV. Both scale in proportion to the assumed $\zeta_d$.

**What the sign leaves open.** If $\eta$ is free, the filling $p=-1$ also fits, provided that $k=-$0.055. Comment 8 then requires

$$\eta=\frac{N^2+|k|}{1-N^2}\ge|k| .$$

In that case the g values fix $k$ but not $N^2$, and the two energies above no longer follow. The ratio $\lambda/\Delta=$ 1.01 remains the same for both fillings.